# Why the commonest Si-O-Si angle need not be the energy minimum: verification in Python

```python
# Result under test: for a free Si-O-Si bridge the angle histogram is
#   p(theta) ~ sin(theta) * exp(-V(theta)/kT),
# so its peak lies below the energy minimum theta0 (90 < theta0 < 180 deg).
# Model: V = (A/2)*(cos(theta)-cos(theta0))**2, energies in eV, lengths in nm.
# A: bending energy scale; T: temperature at which the structure froze.
# Parameters are round model values in the rough regime of thermal silica.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)
k_ev = const.k / const.e
deg = np.pi / 180
theta0, A, T = 150 * deg, 3.0, 1500.0
c0, kT = np.cos(theta0), k_ev * T
bond_length = 0.161


def bend_energy(theta, scale=A):
    return 0.5 * scale * (np.cos(theta) - c0) ** 2


def histogram_peak(energy, thermal):
    """Angle of the largest p(theta), by direct numerical maximization."""
    grid = np.linspace(0.01, np.pi - 1e-5, 20001)
    score = np.log(np.sin(grid)) - energy(grid) / thermal
    i = int(np.clip(np.argmax(score), 1, len(grid) - 2))
    found = minimize_scalar(
        lambda x: energy(x) / thermal - np.log(np.sin(x)),
        bounds=(grid[i - 1], grid[i + 1]), method="bounded",
        options={"xatol": 1e-11})
    return found.x


# Peak equation of the model against direct maximization
a = A / kT
root = brentq(lambda c: c + a * (c - c0) * (1 - c * c), c0, 0.0)
peak = histogram_peak(bend_energy, kT)
assert abs(np.arccos(root) - peak) < 1e-6

# Stiffness and the low-temperature shift
stiffness = A * np.sin(theta0) ** 2
h = 1e-4
second = (bend_energy(theta0 + h) - 2 * bend_energy(theta0)
          + bend_energy(theta0 - h)) / h**2
assert abs(second / stiffness - 1) < 1e-5
cold_shift = histogram_peak(bend_energy, k_ev * 10) - theta0
cold_formula = k_ev * 10 / np.tan(theta0) / stiffness
assert abs(cold_shift / cold_formula - 1) < 0.02
first_order = kT / np.tan(theta0) / stiffness

# General bounds on the peak, for random lopsided wells
for _ in range(200):
    center = rng.uniform(95, 175) * deg
    strength, quartic = rng.uniform(0.1, 3), rng.uniform(0.1, 3)
    cubic = rng.uniform(-1.9, 1.9) * np.sqrt(quartic)

    def well(x):
        y = x - center
        return strength * y**2 * (1 + cubic * y + quartic * y**2)

    place = histogram_peak(well, kT)
    assert np.pi - center < place < center

# Random bond pairs in space, weighted by energy only: no sine is put in
edges = np.arange(92.5, 178, 5.0) * deg
centers = 0.5 * (edges[1:] + edges[:-1]) / deg
counts = np.zeros(len(centers))
for _ in range(6):
    v1, v2 = rng.normal(size=(2, 3, 1000000))
    cosine = (v1 * v2).sum(0) / np.sqrt((v1**2).sum(0) * (v2**2).sum(0))
    angle = np.arccos(np.clip(cosine, -1, 1))
    counts += np.histogram(angle, edges, weights=np.exp(
        -bend_energy(angle) / kT))[0]
expected = []
for low, high in zip(edges[:-1], edges[1:]):
    x = np.linspace(low, high, 201)
    expected.append(np.trapezoid(np.sin(x) * np.exp(-bend_energy(x) / kT), x)
                    if hasattr(np, "trapezoid") else
                    np.trapz(np.sin(x) * np.exp(-bend_energy(x) / kT), x))
expected = np.array(expected) / np.sum(expected)
fractions = counts / counts.sum()
sample_error = np.max(np.abs(fractions - expected))
assert sample_error < 0.002
per_solid_angle = counts / (np.cos(edges[:-1]) - np.cos(edges[1:]))
angle_bin = centers[np.argmax(counts)]
solid_bin = centers[np.argmax(per_solid_angle)]
assert abs(angle_bin - peak / deg) < 2.5
assert abs(solid_bin - theta0 / deg) < 0.01

# Populations with and without the sine factor
x = (np.arange(200000) + 0.5) * np.pi / 200000
boltzmann = np.exp(-bend_energy(x) / kT)
p = np.sin(x) * boltzmann
mean_free = np.sum(x * p) / p.sum() / deg
near_line = p[x > 170 * deg].sum() / p.sum()
near_line_no_sine = boltzmann[x > 170 * deg].sum() / boltzmann.sum()
barrier = bend_energy(np.pi)

# Energy minimum exactly at 180 deg
B = 0.5
b = B / kT
straight_formula = np.arccos((1 - np.sqrt(1 + 4 * b * b)) / (2 * b))
straight_peak = histogram_peak(lambda t: B * (1 + np.cos(t)), kT)
assert abs(straight_formula - straight_peak) < 1e-6
straight_estimate = np.pi - np.sqrt(kT / B)

# Network torque that hides the sine shift
torque = -kT / np.tan(theta0)
hidden = histogram_peak(
    lambda t: bend_energy(t) - torque * (t - theta0), kT)
assert abs(hidden - theta0) < 1e-6

# Neglected effect: compressive film stress acting on the Si-Si spacing
stress, si_density = 0.3e9, 2.2e28
force = stress * si_density ** (-2 / 3) / const.e * 1e-9  # eV/nm
stress_peak = histogram_peak(
    lambda t: bend_energy(t) + force * 2 * bond_length * np.sin(t / 2), kT)

# Neglected effect: quantum broadening of the bend
masses = np.array([28.085, 15.999, 28.085]) * const.atomic_mass
atoms = bond_length * 1e-9 * np.array(
    [[1, 0, 0], [0, 0, 0], [np.cos(theta0), np.sin(theta0), 0]])


def angle_of(r):
    u, v = r[0] - r[1], r[2] - r[1]
    return np.arccos(u @ v / np.linalg.norm(u) / np.linalg.norm(v))


inverse_inertia = 0.0
for i in range(3):
    for j in range(3):
        step = np.zeros((3, 3))
        step[i, j] = 1e-15
        slope = (angle_of(atoms + step) - angle_of(atoms - step)) / 2e-15
        inverse_inertia += slope**2 / masses[i]
quantum = const.hbar * np.sqrt(
    stiffness * const.e * inverse_inertia) / const.e
ratio = quantum / kT
broadening = ratio / 2 / np.tanh(ratio / 2) - 1

# Neglected effect: closure of rings, by weighted sampling of whole rings
bond_spring, silicon_spring = 3000.0, 5.0  # eV/nm^2, eV/rad^2
tetrahedral = np.arccos(-1 / 3)
core = 0.25


def silicon_energy(t):
    return 0.5 * silicon_spring * (t - tetrahedral) ** 2


def make_table(grid, density):
    cumulative = np.cumsum(density)
    return cumulative / cumulative[-1], grid


t_grid = np.linspace(0, np.pi, 4001)
r_grid = np.linspace(0.12, 0.20, 2001)
oxygen_table = make_table(
    t_grid, np.sin(t_grid) * np.exp(-bend_energy(t_grid) / kT))
silicon_table = make_table(
    t_grid, np.sin(t_grid) * np.exp(-silicon_energy(t_grid) / kT))
bond_table = make_table(r_grid, r_grid**2 * np.exp(
    -0.5 * bond_spring * (r_grid - bond_length) ** 2 / kT))


def draw(table, count):
    return np.interp(rng.random(count), table[0], table[1])


def random_perpendicular(u):
    g = rng.normal(size=u.shape)
    g -= (g * u).sum(0) * u
    return g / np.sqrt((g * g).sum(0))


def angle_at(left, middle, right):
    u, v = left - middle, right - middle
    c = (u * v).sum(0) / np.sqrt((u * u).sum(0) * (v * v).sum(0))
    return np.arccos(np.clip(c, -1, 1))


def ring_batch(n_si, count=150000):
    """Grow Si-O-...-Si freely, then bridge its ends with the last O."""
    u = np.zeros((3, count))
    u[2] = 1
    chain = [np.zeros((3, count)), u * draw(bond_table, count)]
    oxygen_sum = np.zeros(count)
    for i in range(2, 2 * n_si - 1):
        at_oxygen = (i - 1) % 2 == 1
        t = draw(oxygen_table if at_oxygen else silicon_table, count)
        if at_oxygen:
            oxygen_sum += t
        u = -np.cos(t) * u + np.sin(t) * random_perpendicular(u)
        chain.append(chain[-1] + u * draw(bond_table, count))
    gap = np.sqrt(((chain[0] - chain[-1]) ** 2).sum(0))
    pick = np.repeat(np.flatnonzero((gap < 0.37) & (gap > 0.1)), 10)
    ring = [q[:, pick] for q in chain]
    gap, inner = gap[pick], oxygen_sum[pick] / (n_si - 1)
    r1, r2 = draw(bond_table, len(pick)), draw(bond_table, len(pick))
    cos_last = (r1**2 + r2**2 - gap**2) / (2 * r1 * r2)
    possible = np.abs(cos_last) < 1
    last = np.arccos(np.clip(cos_last, -1, 1))
    axis = (ring[0] - ring[-1]) / gap
    along = (r1**2 - r2**2 + gap**2) / (2 * gap)
    height = np.sqrt(np.clip(r1**2 - along**2, 0, None))
    oxygen = ring[-1] + along * axis + height * random_perpendicular(axis)
    end_energy = (silicon_energy(angle_at(ring[-2], ring[-1], oxygen))
                  + silicon_energy(angle_at(oxygen, ring[0], ring[1])))
    # Volume element of the last O, divided by the density of r1 and r2
    w = possible * np.exp(-(bend_energy(last) + end_energy) / kT)
    w = w / (r1 * r2 * gap)
    ring.append(oxygen)
    size = 2 * n_si
    for i in range(size):
        for j in range(i + 3, size):
            if size - (j - i) >= 3:
                w = w * (((ring[i] - ring[j]) ** 2).sum(0) > core**2)
    return np.array([w.sum(), (w * inner).sum(), (w * last).sum()])


ring_results = {}
for n_si in (4, 6):
    data = np.array([ring_batch(n_si) for _ in range(10)])

    def summarize(d):
        inner, last = d[..., 1] / d[..., 0], d[..., 2] / d[..., 0]
        return (((n_si - 1) * inner + last) / n_si / deg,
                (last - inner) / deg)

    mean, difference = summarize(data.sum(0))
    batch_mean, batch_difference = summarize(data)
    error = batch_mean.std(ddof=1) / np.sqrt(10)
    difference_error = batch_difference.std(ddof=1) / np.sqrt(10)
    assert difference_error < 2.0
    assert abs(difference) < 5 * difference_error
    ring_results[n_si] = (mean, error, difference, difference_error)

print(f"Energy minimum theta0: {theta0/deg:.1f} deg")
print(f"Bending scale A: {A:.2f} eV")
print(f"Freezing temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Ratio A/kT: {a:.2f}")
print(f"Bending stiffness at minimum: {stiffness:.3f} eV/rad^2")
print(f"Barrier at 180 deg: {barrier:.4f} eV")
print(f"Boltzmann factor at 180 deg: {np.exp(-barrier/kT):.3f}")
print(f"Cosine at histogram peak: {root:.4f}")
print(f"Histogram peak: {peak/deg:.2f} deg")
print(f"Peak shift: {(peak-theta0)/deg:.2f} deg")
print(f"First-order shift estimate: {first_order/deg:.2f} deg")
print(f"Mean angle of free bridge: {mean_free:.2f} deg")
print(f"Share above 170 deg, with sine: {100*near_line:.2f} %")
print(f"Share above 170 deg, no sine: {100*near_line_no_sine:.2f} %")
print(f"Sampled top bin, per angle: {angle_bin:.1f} deg (width 5)")
print(f"Sampled top bin, per solid angle: {solid_bin:.1f} deg (width 5)")
print(f"Largest bin-share error: {100*sample_error:.3f} % points")
for temp in (300, 1000, 2000):
    value = histogram_peak(bend_energy, k_ev * temp) / deg
    print(f"Peak if T = {temp} K: {value:.2f} deg")
for scale in (1.5, 6.0):
    value = histogram_peak(lambda t: bend_energy(t, scale), kT) / deg
    print(f"Peak if A = {scale:.1f} eV, 1500 K: {value:.2f} deg")
print(f"Straight-bond scale B: {B:.2f} eV")
print(f"Straight-bond histogram peak: {straight_peak/deg:.2f} deg")
print(f"Straight-bond small-angle value: {straight_estimate/deg:.2f} deg")
print(f"Torque hiding the shift: {torque:.3f} eV/rad")
print(f"Film stress, compressive: {stress/1e9:.2f} GPa")
print(f"Si number density: {si_density*1e-6:.2e} cm^-3")
print(f"Si-O bond length: {bond_length:.3f} nm")
print(f"Extra peak shift by stress: {(stress_peak-peak)/deg:.3f} deg")
print(f"Bend quantum, uncoupled from stretches: {1000*quantum:.1f} meV")
print(f"Quantum rise of variance: {100*broadening:.3f} %")
print(f"Ring bond spring: {bond_spring:.0f} eV/nm^2")
print(f"Ring O-Si-O spring: {silicon_spring:.1f} eV/rad^2")
print(f"Ring core distance: {core:.2f} nm")
for n_si, (mean, error, diff, diff_error) in ring_results.items():
    print(f"{n_si}-Si ring mean angle: {mean:.2f} +- {error:.2f} deg")
    print(f"{n_si}-Si ring mean minus free: {mean-mean_free:.2f} deg")
    print(f"{n_si}-Si last minus other O: {diff:.2f} +- {diff_error:.2f} deg")
print("verified")
```

Running it gives:

```
Energy minimum theta0: 150.0 deg
Bending scale A: 3.00 eV
Freezing temperature: 1500 K
Thermal energy kT: 0.1293 eV
Ratio A/kT: 23.21
Bending stiffness at minimum: 0.750 eV/rad^2
Barrier at 180 deg: 0.0269 eV
Boltzmann factor at 180 deg: 0.812
Cosine at histogram peak: -0.7801
Histogram peak: 141.27 deg
Peak shift: -8.73 deg
First-order shift estimate: -17.10 deg
Mean angle of free bridge: 143.19 deg
Share above 170 deg, with sine: 3.27 %
Share above 170 deg, no sine: 16.82 %
Sampled top bin, per angle: 140.0 deg (width 5)
Sampled top bin, per solid angle: 150.0 deg (width 5)
Largest bin-share error: 0.061 % points
Peak if T = 300 K: 147.27 deg
Peak if T = 1000 K: 143.28 deg
Peak if T = 2000 K: 139.62 deg
Peak if A = 1.5 eV, 1500 K: 136.96 deg
Peak if A = 6.0 eV, 1500 K: 144.49 deg
Straight-bond scale B: 0.50 eV
Straight-bond histogram peak: 151.53 deg
Straight-bond small-angle value: 150.87 deg
Torque hiding the shift: 0.224 eV/rad
Film stress, compressive: 0.30 GPa
Si number density: 2.20e+22 cm^-3
Si-O bond length: 0.161 nm
Extra peak shift by stress: -0.429 deg
Bend quantum, uncoupled from stretches: 19.2 meV
Quantum rise of variance: 0.184 %
Ring bond spring: 3000 eV/nm^2
Ring O-Si-O spring: 5.0 eV/rad^2
Ring core distance: 0.25 nm
4-Si ring mean angle: 142.65 +- 0.05 deg
4-Si ring mean minus free: -0.53 deg
4-Si last minus other O: -0.04 +- 0.14 deg
6-Si ring mean angle: 143.68 +- 0.11 deg
6-Si ring mean minus free: 0.50 deg
6-Si last minus other O: 0.26 +- 0.19 deg
verified
```
